**Q.** The conditions P, Q, G, T1 and T2 on the two-particle reduced density matrix (2-RDM) each tighten the variational energy, and each costs polynomial time. I expect some further family of this kind to close the list, so that $N$-representability becomes efficiently testable. Whatever is hard should come from signs and coherences; the diagonal is mere probability.

**A.** Let us fix what you hope for. There are $r$ spin orbitals and $N\ge2$ fermions, and $\Gamma^{pq}_{tu}=\mathrm{Tr}\,(\hat\rho\,a^\dagger_p a^\dagger_q a_u a_t)$ with $p<q$, $t<u$, for an $N$-fermion ensemble $\hat\rho$. Call a test efficient and complete if it runs in time polynomial in $r$ and the input length, accepts the representable $\Gamma$, and for any other $\Gamma$ returns a linear inequality that all representable matrices obey and this one violates. A positivity condition rejects in this way, because an eigenvector with negative eigenvalue defines such an inequality. Is that your hope?

**Q.** It is. Start with the diagonal, then.

**A.** With $n_p=a_p^\dagger a_p$ and $p\ne q$, the operator $n_q$ commutes with $a_p$, so $a_p^\dagger a_q^\dagger a_q a_p=a_p^\dagger n_q a_p=n_pn_q$. Write $\nu_p=\langle n_p\rangle$ and $n_{pq}=\langle n_pn_q\rangle=\Gamma^{pq}_{pq}$. These operators are diagonal on the determinants $|x\rangle$, $x\in\{0,1\}^r$, $\sum_p x_p=N$, so with $p(x)=\langle x|\hat\rho|x\rangle$

$$\nu_p=\sum_x p(x)\,x_p,\qquad n_{pq}=\sum_x p(x)\,x_px_q .$$

Any probability distribution $p$ occurs, for the mixture $\sum_x p(x)|x\rangle\langle x|$ and for the pure state $\sum_x\sqrt{p(x)}\,|x\rangle$. The set $D(r,N)$ of diagonals is therefore the convex hull of the points $(x_p,x_px_q)$. In the mixture, $\langle x|a_p^\dagger a_q^\dagger a_ua_t|x\rangle$ vanishes unless the orbitals refilled are those emptied, $\{p,q\}=\{t,u\}$, so its 2-RDM is diagonal. A diagonal $\Gamma$ is thus ensemble representable if and only if its diagonal lies in $D$, and your test, fed diagonal matrices, is a test for $D$.

**Q.** A polytope, as I said. What is hard about it?

**A.** Minimizing a linear function over it. Take $r=2m$, $N=m$, group the orbitals into $m$ sites with orbitals $a_i$, $b_i$, and set $s_i=n_{a_i}-n_{b_i}$,

$$H=\sum_{i<j}J_{ij}s_is_j+\sum_i h_is_i+U\sum_i n_{a_i}n_{b_i}.$$

Since $s_is_j=n_{a_i}n_{a_j}-n_{a_i}n_{b_j}-n_{b_i}n_{a_j}+n_{b_i}n_{b_j}$, this is a two-body Hamiltonian, and $\langle H\rangle$ is linear on $D$. It is diagonal, so its ground energy $E_0$ is the least value over determinants. On a determinant $s_i$ is $+1$, $-1$, or $0$ for an empty or doubly occupied site. The function $E(s)=\sum J_{ij}s_is_j+\sum h_is_i$ is affine in each $s_i$, so its value at $s_i=0$ is the mean of its values at $s_i=\pm1$, and one of these is no higher. Replacing the zeros one at a time shows that no determinant has $E(s)$ below the Ising minimum over $s\in\{\pm1\}^m$. For $U\ge0$ the last term cannot lower the energy. Every Ising configuration is a determinant with one particle per site, hence $N=m$ and no $U$ term. So $E_0$ equals the Ising minimum for all $U\ge0$. For sufficiently negative $U$ double occupancy wins and the equality fails.

Now take $h=0$ and $J_{ij}=J$ on the edges of a graph, zero elsewhere, and measure energies in units of $J>0$. An edge is cut when its spins differ, and $s_is_j=1-2[\text{cut}]$, so $E=n_e-2\,\mathrm{cut}$ with $n_e$ the number of edges. Deciding whether a cut of at least $k$ edges exists is MAX-CUT, whose NP-hardness I take as a theorem of complexity theory.

**Q.** That makes optimization hard. I asked for a membership test, which may be easier.

**A.** The test solves the optimization. First restrict it to a slice of $D$. For $y\in\mathbb R^d$, $d=m(m-1)/2$, define a diagonal $\Gamma(y)$ by

$$\nu_p=\tfrac12,\quad n_{a_ib_i}=0,\quad n_{a_ia_j}=n_{b_ib_j}=\tfrac{1+y_{ij}}4,\quad n_{a_ib_j}=n_{b_ia_j}=\tfrac{1-y_{ij}}4 .$$

It obeys the contraction rule $\sum_{q\neq p}n_{pq}=(N-1)\nu_p$, because each other site contributes $\frac12$. Let $K$ be the convex hull of the vectors $(s_is_j)$. Then $\Gamma(y)$ is representable if and only if $y\in K$. Suppose $y_{ij}=\sum_s w(s)s_is_j$. Replacing $w(s)$ by $[w(s)+w(-s)]/2$ keeps $y$ and makes $\langle s_i\rangle=0$. On singly occupied sites $n_{a_i}=(1+s_i)/2$ and $n_{b_i}=(1-s_i)/2$, so $\langle n_{a_i}n_{a_j}\rangle=\langle1+s_i+s_j+s_is_j\rangle/4=(1+y_{ij})/4$, and the other entries follow with the signs changed. Conversely, $n_{a_ib_i}=0$ removes double occupancy from the support of $p(x)$; $m$ particles on $m$ sites with at most one each means one each; and $\langle s_is_j\rangle=2\frac{1+y_{ij}}4-2\frac{1-y_{ij}}4=y_{ij}$.

If the test rejects $\Gamma(y)$, its inequality evaluated on $\Gamma(z)$ is affine in $z$, say $c_0-g\cdot z\ge0$ for all $z\in K$, while $c_0-g\cdot y<0$. Hence $g\cdot y>g\cdot z$ on $K$, which also shows $g\neq0$.

**Q.** And how many calls does the minimization need? $K$ could be too thin to find.

**A.** It is not thin. Draw all spins independently and uniformly, except that $s_j=\pm s_i$ for one pair. Then $y_{ij}=\pm1$ and every other correlation factorizes into vanishing means, so the unit vectors $\pm e_{ij}$ lie in $K$. By convexity $K$ contains all $u$ with $\sum|u_{ij}|\le1$, and since $\sum|u_{ij}|\le\sqrt d\,|u|$ by the Cauchy–Schwarz inequality, it contains the ball $|u|\le1/\sqrt d$.

Let $\mathbf J$ be the 0–1 vector of couplings, $T=n_e-2k$, and $K_T=K\cap\{\mathbf J\cdot z\le T+1\}$. If no cut of size $k$ exists, the cut is at most $k-1$, so $E_0\ge T+2$ and $K_T$ is empty. Otherwise $E_0\le T$. Let $v$ be an optimal vertex and $\lambda=1/(d+1)$. The points $z=(1-\lambda)v+\lambda u$ with $|u|\le1/\sqrt d$ lie in $K$, and

$$\mathbf J\cdot z=E_0-\lambda E_0+\lambda\,\mathbf J\cdot u\le E_0+\lambda\left(|E_0|+\frac{|\mathbf J|}{\sqrt d}\right)\le E_0+\lambda(d+1)=E_0+1,$$

using $|E_0|\le n_e\le d$ and $|\mathbf J|=\sqrt{n_e}\le\sqrt d$. So $K_T$ contains the ball of radius $\rho=\lambda/\sqrt d=1/[(d+1)\sqrt d]$ about $y^*=(1-\lambda)v$.

Start at $y=0$. If the test accepts and $\mathbf J\cdot y\le T+1$, stop: $K_T$ is not empty and the cut exists. Otherwise take the unit vector $\hat g$ along $g$, or along $\mathbf J$ if the energy is too high, and move to $y-\rho\hat g$. In both cases $\hat g\cdot y>\hat g\cdot z$ on $K_T$. When the ball exists, the choice $z=y^*+\rho\hat g$ gives $\hat g\cdot(y-y^*)>\rho$, and

$$|y-\rho\hat g-y^*|^2=|y-y^*|^2-2\rho\,\hat g\cdot(y-y^*)+\rho^2<|y-y^*|^2-\rho^2 .$$

The starting value is $|y^*|^2\le|v|^2=d$, and a squared distance cannot turn negative, so the walk stops within $d/\rho^2=d^2(d+1)^2$ steps. If it has not stopped by then, the answer is no. Rounding does no harm: replacing $\hat g$ by $\hat g+\delta$ with $|\delta|\le\epsilon=\rho/(10\sqrt d)\le0.05$ adds at most $2\rho\epsilon\sqrt d+\rho^2(2\epsilon+\epsilon^2)\le0.2\rho^2+0.15\rho^2$, so each step still gains $\rho^2/2$ and the bound doubles. An efficient complete test would therefore decide MAX-CUT in polynomial time and imply P = NP.

**Q.** State the limits of that. Two electrons are surely easy.

**A.** There are three limits. The conclusion is conditional on P ≠ NP. It concerns tests that return a violated inequality; a bare yes-or-no test is not treated by this argument. And it needs $N$ to grow with $r$, here $N=r/2$. At fixed $N$ the polytope has $\binom rN\le r^N$ vertices, and membership in $D$ is a linear program of polynomial size in the weights $p(x)$. It is also a worst-case statement over all two-body couplings, so it says nothing on how accurate a given list is for a given molecule.

**Q.** Then show me what the conditions on $D$ look like. I know the two-index ones from P, Q and G.

**A.** Take three orbitals $i,j,k$ and the probabilities $p_{x_ix_jx_k}$ of their eight occupation patterns. Each is the mean of a product of factors $n$ or $1-n$. Expanding brings in one number that the 2-RDM does not contain, $t=\langle n_in_jn_k\rangle$:

$$p_{111}=t,\qquad p_{100}=\langle n_i(1-n_j)(1-n_k)\rangle=\nu_i-n_{ij}-n_{ik}+t,$$
$$p_{110}=\langle n_in_j(1-n_k)\rangle=n_{ij}-t,\qquad p_{000}=1-\nu_i-\nu_j-\nu_k+n_{ij}+n_{ik}+n_{jk}-t,$$

with $p_{010},p_{001},p_{101},p_{011}$ by relabelling. The four patterns with odd occupancy carry $+t$ and bound it from below; the four with even occupancy carry $-t$ and bound it from above. A valid $t$ exists if and only if every lower bound lies below every upper bound, that is, if each of the 16 sums of an odd and an even probability is non-negative. The sums are:

- $p_{111}+p_{110}=n_{ij}\ge0$, three of them;
- $p_{100}+p_{110}=\nu_i-n_{ik}\ge0$, six of them;
- $p_{100}+p_{000}=1-\nu_j-\nu_k+n_{jk}\ge0$, three of them;
- $p_{111}+p_{000}$, one, and $p_{100}+p_{011}$, three.

The first twelve join patterns that differ in one orbital, which is thereby summed out; they are the pair conditions. The last four join complementary patterns, keep all three indices, and are the triangle inequalities:

$$1-\nu_i-\nu_j-\nu_k+n_{ij}+n_{ik}+n_{jk}\ge0,\qquad \nu_i-n_{ij}-n_{ik}+n_{jk}\ge0,$$

the second for each choice of the singled-out index. They are necessary for every $N$. For these six numbers the 16 conditions are also sufficient when $N\ge3$ and $r-N\ge3$: the eight probabilities are then non-negative and sum to one, and each pattern, holding 0 to 3 particles, can be completed to $N$ particles in the other $r-3$ orbitals. Outside that range some patterns are forbidden and further conditions arise.

**Q.** The cancellation of $t$ resembles the construction of T1 and T2.

**A.** It is that construction on the diagonal. For $C=a_ia_ja_k$, pull out the innermost pair repeatedly, since a number operator commutes with operators of other orbitals: $C^\dagger C=a_k^\dagger a_j^\dagger a_i^\dagger a_ia_ja_k=n_in_jn_k$ and $CC^\dagger=a_ia_ja_ka_k^\dagger a_j^\dagger a_i^\dagger=(1-n_i)(1-n_j)(1-n_k)$. The mean of the sum is $p_{111}+p_{000}$. For $C=a_i^\dagger a_ja_k$ one finds $C^\dagger C=(1-n_i)n_jn_k$ and $CC^\dagger=n_i(1-n_j)(1-n_k)$, whose sum has mean $p_{011}+p_{100}$. These are diagonal elements of T1 and T2.

On the slice, give orbital $a_i$ the sign $\sigma_i=+1$ and $b_i$ the sign $-1$, so that $n_{pq}=(1+\sigma_i\sigma_jy_{ij})/4$. For orbitals on three different sites the first inequality has constant part $1-\frac32+\frac34=\frac14$ and becomes

$$\tfrac14\left(1+\sigma_i\sigma_jy_{ij}+\sigma_i\sigma_ky_{ik}+\sigma_j\sigma_ky_{jk}\right)\ge0 .$$

The second has constant part $\frac12-\frac14-\frac14+\frac14=\frac14$ and gives the same form with $\sigma_i\to-\sigma_i$. With all signs equal it is frustration: three spins cannot be pairwise antiparallel.

**Q.** Perhaps the full matrices P, Q, G, with their off-diagonal elements, imply the triangles already.

**A.** We can read off all five matrices on the slice. P, Q, G have entries $\langle C_\alpha^\dagger C_\beta\rangle$ for $C=a_qa_p$, $a_p^\dagger a_q^\dagger$, $a_p^\dagger a_q$. T1 and T2 have entries $\langle C_\alpha^\dagger C_\beta+C_\beta C_\alpha^\dagger\rangle$; moving three fermion operators past three gives $(-1)^9=-1$, so the six-operator terms cancel and terms of at most four operators remain, which $\Gamma$ determines. Each contraction removes a pair $a_p,a_p^\dagger$, so if $C_\alpha$ and $C_\beta$ change the occupations differently, every remaining term has unmatched indices and vanishes for diagonal $\Gamma$. The matrices split into blocks by occupation change.

P is diagonal with entries $n_{pq}$, and Q with $1-\nu_p-\nu_q+n_{pq}=n_{pq}$; both demand $|y_{ij}|\le1$. In G, the operators with $p\ne q$ give single entries $\langle n_q(1-n_p)\rangle=\frac12-n_{pq}$, equal to $(1\mp y_{ij})/4$ or $\frac12$. The operators $n_p$ form one block $M_{pq}=\langle n_pn_q\rangle$, $M_{pp}=\nu_p$. With $Y_{ii}=1$, $Y_{ij}=y_{ij}$ it reads $M_{pq}=(1+\sigma_p\sigma_qY_{ij})/4$, which gives $\frac12$ on the diagonal and $0$ for $a_i,b_i$ as required. Then

$$c^TMc=\tfrac14\Big[\big(\textstyle\sum_pc_p\big)^2+w^TYw\Big],\qquad w_i=c_{a_i}-c_{b_i},$$

and the choice $c_{a_i}=-c_{b_i}=w_i/2$ removes the first term, so $M\succeq0$ if and only if $Y\succeq0$.

T1 is diagonal. Three sites give the triangles; $a_i,b_i$ and a third orbital give $1-\frac32+0+\frac12=0$. In T2 with three distinct indices $p;q,u$, three sites give triangles, $q,u$ on one site give $\frac12-\frac12+0=0$, and $p,q$ on one site give $\frac12-0-n_{pu}+n_{qu}=(1\pm y)/2$, with $y$ the correlation of the two sites. A repeated index gives, up to sign, $n_pa_u$; for $C=La_u$ with $L=\sum_{p\ne u}c_pn_p$, which commutes with $a_u$, $C^\dagger C+CC^\dagger=L^2(n_u+1-n_u)=L^2$, a submatrix of $M$. On the slice, then, PQG means $|y_{ij}|\le1$ and $Y\succeq0$, and T1 and T2 add the triangles and nothing else.

**Q.** Give me a case with numbers.

**A.** Take the complete antiferromagnetic graph on $m$ sites, $h=U=0$. With $S=\sum_is_i$ we have $H=(S^2-\sum_is_i^2)/2$, and $s_i^2=n_{a_i}+n_{b_i}-2n_{a_i}n_{b_i}$ because $n^2=n$. Summing over sites,

$$H=\tfrac12(S^2-N)+\sum_in_{a_i}n_{b_i}.$$

For odd $m$, a sum of $m$ terms $\pm1$ is odd, so $S^2\ge1$ on Ising configurations, with equality reachable, and $E_0=(1-m)/2$. On $K$ this is the inequality $\sum y_{ij}\ge(1-m)/2$. For uniform $y$ it reads $yd\ge(1-m)/2$, or $y\ge-1/m$, which averaging a ground configuration over site permutations attains.

The relaxed minima follow as well. G gives $\langle S^2\rangle=c^TMc\ge0$ with $c_p=\sigma_p$, and P gives $n_{a_ib_i}\ge0$, so every PQG matrix, on the slice or off it, has energy at least $-m/2$. Uniform $Y$ has eigenvalues $1+(m-1)y$ and $1-y$, so $y=-1/(m-1)$ is allowed, and its energy $yd=-m/2$ attains the bound. On the slice, pair conditions alone allow $y=-1$ and energy $-d$. Adding all $\binom m3$ equal-sign triangles, in which each pair appears $m-2$ times, gives $\sum y_{ij}\ge-\binom m3/(m-2)=-d/3$, attained at $y=-\frac13$, where the mixed-sign triangles read $1-y\ge0$.

For $m=3$ ($r=6$, $N=3$, $d=3$) the minima are $-3\,J$ for pairs, $-1.5\,J$ for PQG, $-1\,J$ for triangles, and $E_0=-1\,J$, a cut of $(3+1)/2=2$. The PQG point $y=-0.5$ has $n_{a_ia_j}=0.125$ and $n_{a_ib_j}=0.375$. Its T1 element for $a_1,a_2,a_3$ is $1-1.5+3(0.125)=-0.125$. It passes P, Q and G and violates a triangle, so the triangles are independent of PQG. For three spins they are also complete: the four quantities $\frac14(1+\sigma_1\sigma_2y_{12}+\dots)$ sum to one and, used as weights of the four configurations $\sigma$ modulo a global flip, give $\langle\sigma_1\sigma_2\rangle=y_{12}$, since the three products are orthogonal over those four configurations.

**Q.** So PQG with T1 and T2 is exact there. Why not beyond?

**A.** Take $m=5$ ($r=10$, $N=5$, $d=10$). The minima are $-10\,J$ for pairs and $-3.33\,J$ for triangles on the slice, $-2.5\,J$ for PQG, and $E_0=(1-5)/2=-2\,J$, a cut of $(10+2)/2=6$. The PQG point is $y=-0.25$, with $n_{a_ia_j}=0.1875$ and $n_{a_ib_j}=0.3125$. The T1 element is $1-1.5+3(0.1875)=0.0625>0$, and the mixed-sign triangles are positive because $1-y>0$. By the block analysis all five matrices are positive semidefinite, each with least eigenvalue $0$: the same-site entries vanish in P, Q, T1 and T2, and $Y$ has the eigenvalue $1+4y=0$ in G. Yet representability needs $y\ge-0.2$. The minimum under all five conditions is thus $-2.5\,J$, which is $0.5\,J$ below the true $-2\,J$. The missing condition is the five-index pentagonal inequality $\sum y_{ij}\ge-2$ and its sign-switched copies. A numerical convex-hull construction of $K$ finds 16 facets for $m=4$, all triangles, and 56 for $m=5$, namely the 40 triangles and 16 pentagonal ones.

The walk shows the consequence. Here $\rho=1/(11\sqrt{10})=0.0287$ and the step bound is $10^2\cdot11^2=12100$. A step against $\mathbf J$ lowers the energy by $\rho|\mathbf J|=\rho\sqrt{10}=1/11$ and keeps $y$ uniform. For $k=6$, $T+1=10-12+1=-1$ is reached in 11 steps at $y=-0.1$, inside $K$ all the way, and the cut is accepted. For $k=7$, $T+1=10-14+1=-3$ lies below $E_0$, so a complete test never lets the walk stop. A test built from triangles alone lets it reach $-3$ in 33 steps at $y=-0.3$, where $1+3y>0$, and it accepts a cut of 7 that does not exist.

**Q.** I could add the pentagonal family, and the next one after it.

**A.** You can, and the pentagonal family is valid and cures this graph. But there are $4\binom r3$ orbital triangles, 80 for $r=6$ and 480 for $r=10$, and a family on at most $\kappa$ indices with bounded integer coefficients has a number of members bounded by a constant times $r^\kappa$. For fixed $\kappa$ it can be scanned in polynomial time, and the scan returns a violated member. If such a list were complete for $D(2m,m)$ at every $m$, the walk would decide MAX-CUT in polynomial time. Unless P = NP, each such list admits, for some $m$, a diagonal 2-RDM that no $N$-fermion ensemble produces, and no sign or coherence entered the argument.

Numerical values quoted here were computed with a short program.
